# How purity sets the low-temperature thermal conductivity peak of a metal: a numerical check

```python
# Peak of the electronic thermal conductivity kappa = 1/W of a pure metal,
#   W = A/T + B T^2,  A = rho0/L0,  L0 = pi^2 k^2/(3 e^2),  rho0 = rho_ph/(RRR-1).
# Claim: Tm = (rho_ph/(2 L0 B))^(1/3) (RRR-1)^(-1/3), kappa_max = 1/(3 B Tm^2).
# rho0 residual resistivity, rho_ph phonon resistivity at 273 K, theta Debye temperature,
# eta = (energy-mu)/kT, w = -df/deta, x = eta'-eta, t = T/theta, qk2 = (q_D/k_F)^2.
# Bloch collision form: Q = g t^3 int int x^2 S [(phi-phi')^2 + phi phi' qk2 t^2 x^2],
#   S = 1/(8 cosh(eta/2) cosh(eta'/2) sinh(|x|/2)), g = 2R/qk2, |x| < 1/t.
# Also tested: Wiedemann-Franz, closed Bloch forms, bounds when additivity fails, T^2 range.
import numpy as np, sympy as sp
from scipy.constants import k, e, pi
from scipy.integrate import quad
from scipy.optimize import minimize_scalar, brentq
from scipy.special import zeta

L0 = pi**2 * k**2 / (3 * e**2)
rho_ph, B, theta, EF, Z = 1.5e-8, 2.5e-7, 340.0, 7.0, 1   # rough copper sizes
qk2 = (2.0 / Z)**(2.0 / 3)
m2 = pi**2 / 3
close = lambda a, b, tol: abs(a / b - 1) < tol

def peak(kappa, lo, hi):
    res = minimize_scalar(lambda y: -kappa(np.exp(y)), bounds=(np.log(lo), np.log(hi)),
                          method="bounded", options={"xatol": 1e-10})
    return np.exp(res.x), -res.fun

# Wiedemann-Franz law from Onsager integrals with transport function energy^s
def lorenz(tau, s):
    K = [quad(lambda y: y**n * (1 + tau * y)**s / (4 * np.cosh(y / 2)**2), -60, 60,
              points=[-10, 0, 10], epsabs=1e-13, epsrel=1e-12, limit=300)[0] for n in range(3)]
    return (K[0] * K[2] - K[1]**2) / K[0]**2 / m2
dL = lambda tau, s: pi**2 * tau**2 * (8 * s * (s - 1) / 15 - s**2 / 3)
for s in (1.0, 1.5, 3.0):
    assert close(lorenz(0.01, s) - 1, dL(0.01, s), 0.01)   # next order is tau^4

# closed Bloch forms against two-dimensional quadrature of Q
def J(n, z):
    return quad(lambda x: x**n / (4 * np.sinh(x / 2)**2), 0, min(z, 120.0),
                epsabs=0, epsrel=1e-12, limit=300)[0]
J5inf = 120 * zeta(5)
assert close(J(5, 120), J5inf, 1e-9)
def shape(t):
    j5 = J(5, 1 / t)
    return j5 / J5inf * (1 + m2 * qk2 * t**2 * (1 - J(7, 1 / t) / (2 * pi**2 * j5)))
def Qform(phi, t):
    xg, wg = np.polynomial.legendre.leggauss(120)
    x, wx = (xg + 1) / (2 * t), wg / (2 * t)
    h = 0.1
    eta = np.arange(-60 - 1 / t, 60, h)[:, None]
    S = 1 / (8 * np.cosh(eta / 2) * np.cosh((eta + x) / 2) * np.sinh(x / 2))
    a, b = phi(eta), phi(eta + x)
    return 2 * h * np.sum(wx * x**2 * S * ((a - b)**2 + a * b * qk2 * t**2 * x**2))
t273 = 273.0 / theta
R = rho_ph / (4 * t273**5 * J(5, 1 / t273))
rho_i = lambda T: 4 * R * (T / theta)**5 * J(5, theta / T)
coef = 12 / pi**2 * J5inf / qk2
B_var = coef * R / (L0 * theta**3)
one, lin = (lambda y: np.ones_like(y)), (lambda y: y)
for t in (0.05, 0.1, 0.3, 1.0):
    pref, T = 2 * R / qk2 * t**3, t * theta
    assert close(pref * Qform(one, t), rho_i(T), 1e-7)
    assert close(pref * Qform(lin, t) / m2, B_var * T**3 * L0 * shape(t), 1e-7)
assert close(2 / qk2 * 20.0**3 * Qform(one, 20.0), 20.0, 1e-3)    # rho -> R T/theta
assert close(Qform(lin, 20.0) / m2, Qform(one, 20.0), 1e-3)       # WF restored at high T
wf05 = Qform(one, 0.05) * m2 / Qform(lin, 0.05)
assert wf05 < 0.05                                                # WF broken at low T

# stationary point symbolically
As, Bs, Ts = sp.symbols("A B T", positive=True)
Ws = As / Ts + Bs * Ts**2
sol = sp.solve(sp.diff(Ws, Ts), Ts)
assert len(sol) == 1 and sp.simplify(sol[0]**3 - As / (2 * Bs)) == 0
assert sp.simplify(sp.diff(Ws, Ts, 2).subs(Ts, sol[0]) - 6 * Bs) == 0

# grid solution of the low-T Boltzmann equation (energy-change term), odd functions
def spectrum(h, L=30.0):
    n = int(round(L / h))
    eta = (np.arange(-n, n) + 0.5) * h
    x = np.abs(eta[:, None] - eta[None, :])
    np.fill_diagonal(x, 1.0)
    K = h * x**2 / (2 * np.sinh(x / 2))
    np.fill_diagonal(K, 0.0)
    c = np.cosh(eta / 2)
    V = 2 * (np.diag((K * c[:, None] / c[None, :]).sum(1)) - K)
    Vo = V[n:, n:] - V[n:, :n][:, ::-1]
    b = np.sqrt(2 * h) * eta[n:] / (2 * c[n:])
    assert close(b @ b, m2, 1e-8) and close(b @ Vo @ b, 2 * J5inf, 1e-5)
    lam, U = np.linalg.eigh(Vo)
    return lam, (U.T @ b)**2
ratio = lambda lam, c2: m2 / np.sum(c2 / lam) / (2 * J5inf / m2)
lam, c2 = spectrum(0.05)
r = ratio(lam, c2)
assert close(r, ratio(*spectrum(0.1)), 1e-4) and 0 < r < 1
beta = B * L0 * np.sum(c2 / lam) / m2          # exact pure-metal W equals B T^2
kap_B = lambda T, r0: T * L0 / m2 * np.sum(c2 / (r0 + beta * T**3 * lam))

print(f"L0 = {L0:.4e} W Ohm/K^2")
print(f"rough inputs: rho_ph(273 K) = {rho_ph:.1e} Ohm m, B = {B:.1e} m/(W K)")
print(f"rough inputs: theta = {theta:.0f} K, E_F = {EF:.0f} eV; Z = {Z}, (qD/kF)^2 = {qk2:.4f}")
cT = (rho_ph / (2 * L0 * B))**(1 / 3)
cK = 1 / (3 * B * cT**2)
print(f"Tm = {cT:.1f} K * (RRR-1)^(-1/3)")
print(f"kappa_max = {cK:.1f} W/(m K) * (RRR-1)^(2/3) = {cK/100:.3f} W/(cm K) * same")
print(f"kappa_max Tm^2 = 1/(3B) = {1/(3*B):.4e} W K/m")
print("RRR  rho0[Ohm m]  A[m K^2/W]  Tm[K]  kappa_max[W/(m K)]  Tm/theta")
RRRs, num, bol = [30, 100, 300, 1000, 3000], [], []
for RRR in RRRs:
    r0 = rho_ph / (RRR - 1); A = r0 / L0
    Tm, km = cT * (RRR - 1)**(-1 / 3), cK * (RRR - 1)**(2 / 3)
    Tn, kn = peak(lambda T: 1 / (A / T + B * T**2), 1, 200)
    assert close(Tn, Tm, 1e-6) and close(kn, km, 1e-10) and close(A / Tn, 2 * B * Tn**2, 1e-5)
    for T in np.geomspace(1, 100, 30):
        Wb = 1 / kap_B(T, r0)
        assert A / T + B * T**2 <= Wb * (1 + 1e-7) and Wb <= (A / T + B / r * T**2) * (1 + 1e-5)
    Tb, kb = peak(lambda T: kap_B(T, r0), 1, 200)
    assert r**(1 / 3) < kb / km < 1
    num.append((Tn, kn)); bol.append((Tb, kb))
    print(f"{RRR:5d}  {r0:.3e}  {A:.3e}  {Tm:6.2f}  {km:8.0f}  {Tm/theta:.4f}")
lx = np.log(np.array(RRRs) - 1.0)
for name, arr in (("additive", num), ("Boltzmann", bol)):
    pT, pK = (np.polyfit(lx, np.log(np.array(arr)[:, i]), 1)[0] for i in (0, 1))
    assert abs(pT + 1 / 3) < 1e-5 and abs(pK - 2 / 3) < 1e-5
    print(f"fitted exponents ({name}): Tm {pT:.4f}, kappa_max {pK:.4f}")

r0 = rho_ph / 99; A = r0 / L0; Tm, km = num[1]; Tb, kb = bol[1]
half = lambda T: 1 / (A / T + B * T**2) - km / 2
u1, u2 = brentq(half, 0.1, Tm) / Tm, brentq(half, Tm, 500) / Tm
assert abs(u1**3 - 6 * u1 + 2) < 1e-5 and abs(u2**3 - 6 * u2 + 2) < 1e-5
Lpk = km * (r0 + rho_i(Tm)) / (L0 * Tm)
assert close(Lpk, 2 / 3 * (1 + rho_i(Tm) / r0), 1e-5)
print(f"half height: u = {u1:.4f}, {u2:.4f}; RRR=100: T = {u1*Tm:.2f} K, {u2*Tm:.2f} K")
print(f"RRR=100: W0(Tm) = {A/Tm:.3e}, Wi(Tm) = {B*Tm**2:.3e} m K/W")
print(f"RRR=100: kappa_max = {km/100:.1f} W/(cm K)")
print(f"RRR=100: rho_i(Tm)/rho0 = {rho_i(Tm)/r0:.3f}, L/L0 at peak = {Lpk:.3f}")
tau = k * Tm / (e * EF)
print(f"RRR=100: kTm/E_F = {tau:.2e}, Sommerfeld L/L0-1 (s=1) = {dL(tau, 1.0):.1e}")
print(f"rho_i(4.2 K)/rho0 at RRR=3000 = {rho_i(4.2)*2999/rho_ph:.1e}")
print(f"B 20% larger: Tm and kappa_max times {1.2**(-1/3):.3f}")
print(f"J5(inf) = {J5inf:.3f}, J7(inf) = {J(7, 120):.1f}, J5(theta/273 K) = {J(5, 1/t273):.4f}")
print(f"pure Bloch metal, trial functions: L/L0 at t=0.05 = {wf05:.4f}")
print(f"Bloch R = {R:.3e} Ohm m, R/(L0 theta) = {R/(L0*theta):.3e} m K/W")
print(f"r = B_exact/B_var = {r:.4f}, r^(1/3) = {r**(1/3):.4f}")
print(f"B theta^3 L0/R: variational {coef:.1f}, exact {r*coef:.1f}")
print(f"Bloch B_var = {B_var:.2e}, B_exact = {r*B_var:.2e} m/(W K)")
print(f"Bloch B_exact / rough B = {r*B_var/B:.1f}")
print(f"Boltzmann/additive: Tm {Tb/Tm:.4f}, kappa_max {kb/km:.4f}")
print(f"Boltzmann RRR=100: Tm = {Tb:.2f} K, kappa_max = {kb:.0f} W/(m K)")
print(f"Boltzmann: W/(A/T+BT^2) at additive Tm = {km/kap_B(Tm, r0):.4f}")
print(f"Boltzmann: kappa rho0/(L0 T) at its peak = {kb*r0/(L0*Tb):.4f}")

# range of the T^2 law with the Bloch shape s(t) of the trial function phi = eta
shifts = []
for RRR, (Tm, km) in zip(RRRs[1:], num[1:]):
    A = rho_ph / (RRR - 1) / L0
    Tc, kc = peak(lambda T: 1 / (A / T + B * T**2 * shape(T / theta)), 0.6 * Tm, 1.4 * Tm)
    shifts.append(Tc / Tm - 1)
    print(f"Bloch shape RRR={RRR}: s(Tm) {shape(Tm/theta):.3f}, Tm x{Tc/Tm:.3f}, kappa x{kc/km:.3f}")
assert all(a > b > 0 for a, b in zip(shifts, shifts[1:])) and shifts[0] < 0.1
d = 1e-4
slope = lambda t: t**2 * ((t + d)**2 * shape(t + d) - (t - d)**2 * shape(t - d)) / (2 * d)
res = minimize_scalar(lambda t: -slope(t), bounds=(0.08, 0.25), method="bounded")
tcrit = (-res.fun / 2)**(1 / 3)
tg = np.geomspace(0.03, 3.0, 500)
wi = np.array([t**2 * shape(t) for t in tg])
has_peak = lambda tn: bool(np.any(np.diff(2 * tn**3 / tg + wi) > 0))
assert has_peak(0.98 * tcrit) and not has_peak(1.02 * tcrit)
print(f"Trial shape (phi=eta) only: no local maximum for nominal Tm/theta > {tcrit:.4f} (s(0.1) = {shape(0.1):.3f})")
print("PASS")
```

Printed output:

```
L0 = 2.4430e-08 W Ohm/K^2
rough inputs: rho_ph(273 K) = 1.5e-08 Ohm m, B = 2.5e-07 m/(W K)
rough inputs: theta = 340 K, E_F = 7 eV; Z = 1, (qD/kF)^2 = 1.5874
Tm = 107.1 K * (RRR-1)^(-1/3)
kappa_max = 116.3 W/(m K) * (RRR-1)^(2/3) = 1.163 W/(cm K) * same
kappa_max Tm^2 = 1/(3B) = 1.3333e+06 W K/m
RRR  rho0[Ohm m]  A[m K^2/W]  Tm[K]  kappa_max[W/(m K)]  Tm/theta
   30  5.172e-10  2.117e-02   34.86      1098  0.1025
  100  1.515e-10  6.202e-03   23.15      2488  0.0681
  300  5.017e-11  2.054e-03   16.01      5199  0.0471
 1000  1.502e-11  6.146e-04   10.71     11619  0.0315
 3000  5.002e-12  2.047e-04    7.43     24180  0.0218
fitted exponents (additive): Tm -0.3333, kappa_max 0.6667
fitted exponents (Boltzmann): Tm -0.3333, kappa_max 0.6667
half height: u = 0.3399, 2.2618; RRR=100: T = 7.87 K, 52.36 K
RRR=100: W0(Tm) = 2.679e-04, Wi(Tm) = 1.340e-04 m K/W
RRR=100: kappa_max = 24.9 W/(cm K)
RRR=100: rho_i(Tm)/rho0 = 0.097, L/L0 at peak = 0.732
RRR=100: kTm/E_F = 2.85e-04, Sommerfeld L/L0-1 (s=1) = -2.7e-07
rho_i(4.2 K)/rho0 at RRR=3000 = 5.8e-04
B 20% larger: Tm and kappa_max times 0.941
J5(inf) = 124.431, J7(inf) = 5082.1, J5(theta/273 K) = 0.5525
pure Bloch metal, trial functions: L/L0 at t=0.05 = 0.0132
Bloch R = 2.034e-08 Ohm m, R/(L0 theta) = 2.448e-03 m K/W
r = B_exact/B_var = 0.6614, r^(1/3) = 0.8713
B theta^3 L0/R: variational 95.3, exact 63.0
Bloch B_var = 2.02e-06, B_exact = 1.34e-06 m/(W K)
Bloch B_exact / rough B = 5.3
Boltzmann/additive: Tm 0.9799, kappa_max 0.9348
Boltzmann RRR=100: Tm = 22.68 K, kappa_max = 2326 W/(m K)
Boltzmann: W/(A/T+BT^2) at additive Tm = 1.0701
Boltzmann: kappa rho0/(L0 T) at its peak = 0.6360
Bloch shape RRR=100: s(Tm) 0.972, Tm x1.025, kappa x1.010
Bloch shape RRR=300: s(Tm) 0.988, Tm x1.009, kappa x1.004
Bloch shape RRR=1000: s(Tm) 0.994, Tm x1.004, kappa x1.002
Bloch shape RRR=3000: s(Tm) 0.997, Tm x1.002, kappa x1.001
Trial shape (phi=eta) only: no local maximum for nominal Tm/theta > 0.0980 (s(0.1) = 0.900)
PASS
```
